# Bragg-angle shift of a coherent film on silicon: a program that tests the result

```python
"""Shift of the symmetric 004 Bragg angle of a coherent film on (001) silicon.

Result under test: if the film's normal spacing is (1 + e) times silicon's,
    shift = arcsin(sin(theta_Si) / (1 + e)) - theta_Si,
which is about -0.39 degrees for e = 0.01 and copper K-alpha-1 X-rays.
theta: angle between beam and (004) planes; a_si: silicon lattice parameter;
wavelength: X-ray wavelength. Lengths are in angstrom.
The independent road sums waves scattered by the atoms of a finite crystal
and locates the strongest peak, without using Bragg's law.
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.optimize import minimize_scalar

ANGSTROM = 1e-10
a_si = physical_constants["lattice parameter of silicon"][0] / ANGSTROM
# The x units are defined by these numerical values of the K-alpha-1 lines.
wave_cu = 1537.400 * physical_constants["Cu x unit"][0] / ANGSTROM
wave_mo = 707.831 * physical_constants["Mo x unit"][0] / ANGSTROM
e = 0.01
CELLS_HIGH = 200


def diamond_column(a_in_plane, c_normal):
    """Atom positions in a column of diamond-structure cells."""
    fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    basis = np.vstack([fcc, fcc + 0.25])
    cells = [basis + np.array([0, 0, n]) for n in range(CELLS_HIGH)]
    return np.vstack(cells) * np.array([a_in_plane, a_in_plane, c_normal])


def strongest_peak(atoms, wavelength, low, high):
    """Angle in degrees at which the summed scattered intensity is largest."""
    k = 2 * np.pi / wavelength

    def intensity(angle_deg):
        t = np.radians(angle_deg)
        k_in = k * np.array([np.cos(t), 0, -np.sin(t)])
        k_out = k * np.array([np.cos(t), 0, np.sin(t)])
        phase = atoms @ (k_out - k_in)
        return abs(np.exp(1j * phase).sum())**2 / len(atoms)**2

    step = 0.005
    angles = np.arange(low, high, step)
    best = angles[np.argmax([intensity(x) for x in angles])]
    fit = minimize_scalar(lambda x: -intensity(x), method="bounded",
                          bounds=(best - step, best + step),
                          options={"xatol": 1e-9})
    return fit.x


def bragg_angles(wavelength):
    """Silicon and film angles in degrees from the derived formulas."""
    sin_si = 2 * wavelength / a_si
    return (np.degrees(np.arcsin(sin_si)),
            np.degrees(np.arcsin(sin_si / (1 + e))))


silicon = diamond_column(a_si, a_si)
film = diamond_column(a_si, (1 + e) * a_si)

theta_si, theta_film = bragg_angles(wave_cu)
shift = theta_film - theta_si
peak_si = strongest_peak(silicon, wave_cu, 10, 50)
peak_film = strongest_peak(film, wave_cu, 10, 50)
peak_shift = peak_film - peak_si

# Peak search is accurate to far better than 1e-5 degrees.
assert abs(peak_si - theta_si) < 1e-5
assert abs(peak_film - theta_film) < 1e-5
assert abs(peak_shift - shift) < 2e-5
assert abs(peak_shift + 0.39) < 0.005

# Small-shift expansion against numerical derivatives of the exact angle.
tan_si = np.tan(np.radians(theta_si))
first_coefficient = -tan_si
second_coefficient = tan_si + tan_si**3 / 2
mp.mp.dps = 30
sin_exact = mp.mpf(wave_cu) / (2 * mp.mpf(a_si) / 4)


def exact_angle(x):
    return mp.asin(sin_exact / (1 + x))


assert abs(float(mp.diff(exact_angle, 0, 1)) - first_coefficient) < 1e-8
assert abs(float(mp.diff(exact_angle, 0, 2)) / 2 - second_coefficient) < 1e-8
linear = np.degrees(first_coefficient * e)
second = np.degrees(second_coefficient * e**2)
# The neglected third-order term is of order e**3 radian, about 1e-4 degrees.
assert abs(linear + second - peak_shift) < 2e-4


def inferred_strain(shift_deg):
    return (np.sin(np.radians(theta_si))
            / np.sin(np.radians(theta_si + shift_deg)) - 1)


# The inverse formula must recover the stretch built into the atomic model.
assert abs(inferred_strain(peak_shift) - e) < 1e-6
rounded_shift = round(shift, 2)

# The same crystals with another X-ray line.
theta_si_mo, theta_film_mo = bragg_angles(wave_mo)
shift_mo = theta_film_mo - theta_si_mo
peak_shift_mo = (strongest_peak(film, wave_mo, 10, 20)
                 - strongest_peak(silicon, wave_mo, 10, 20))
assert abs(peak_shift_mo - shift_mo) < 2e-5
assert abs(peak_shift_mo) < 0.5 * abs(peak_shift)

print(f"silicon lattice parameter: {a_si:.5f} angstrom")
print(f"copper K-alpha-1 wavelength: {wave_cu:.5f} angstrom")
print(f"relative increase of normal spacing: {100 * e:.2f} per cent")
print(f"silicon 004 spacing: {a_si / 4:.5f} angstrom")
print(f"film 004 spacing: {(1 + e) * a_si / 4:.5f} angstrom")
print(f"sine of silicon angle: {np.sin(np.radians(theta_si)):.5f}")
print(f"sine of film angle: {np.sin(np.radians(theta_film)):.5f}")
print(f"silicon Bragg angle: {theta_si:.4f} degrees")
print(f"film Bragg angle: {theta_film:.4f} degrees")
print(f"shift of Bragg angle: {shift:.4f} degrees")
print(f"shift on the two-theta axis: {2 * shift:.4f} degrees")
print(f"tangent of silicon angle: {tan_si:.5f}")
print(f"linear estimate: {np.radians(linear):.6f} radian")
print(f"linear estimate: {linear:.4f} degrees")
print(f"second-order term: {second:+.4f} degrees")
print(f"linear plus second-order: {linear + second:.4f} degrees")
print(f"height of model crystal, silicon: {CELLS_HIGH} cells")
print(f"silicon peak from atomic sum: {peak_si:.4f} degrees")
print(f"film peak from atomic sum: {peak_film:.4f} degrees")
print(f"shift from atomic sum: {peak_shift:.4f} degrees")
print(f"rounded shift used for inversion: {rounded_shift:.2f} degrees")
print(f"spacing increase inferred from it: "
      f"{100 * inferred_strain(rounded_shift):.3f} per cent")
print(f"molybdenum K-alpha-1 wavelength: {wave_mo:.5f} angstrom")
print(f"silicon angle, molybdenum line: {theta_si_mo:.4f} degrees")
print(f"film angle, molybdenum line: {theta_film_mo:.4f} degrees")
print(f"shift, molybdenum line: {shift_mo:.4f} degrees")
print("no test failed")
```

Output:

```
silicon lattice parameter: 5.43102 angstrom
copper K-alpha-1 wavelength: 1.54059 angstrom
relative increase of normal spacing: 1.00 per cent
silicon 004 spacing: 1.35776 angstrom
film 004 spacing: 1.37133 angstrom
sine of silicon angle: 0.56733
sine of film angle: 0.56171
silicon Bragg angle: 34.5643 degrees
film Bragg angle: 34.1744 degrees
shift of Bragg angle: -0.3899 degrees
shift on the two-theta axis: -0.7798 degrees
tangent of silicon angle: 0.68894
linear estimate: -0.006889 radian
linear estimate: -0.3947 degrees
second-order term: +0.0049 degrees
linear plus second-order: -0.3898 degrees
height of model crystal, silicon: 200 cells
silicon peak from atomic sum: 34.5643 degrees
film peak from atomic sum: 34.1744 degrees
shift from atomic sum: -0.3899 degrees
rounded shift used for inversion: -0.39 degrees
spacing increase inferred from it: 1.000 per cent
molybdenum K-alpha-1 wavelength: 0.70932 angstrom
silicon angle, molybdenum line: 15.1418 degrees
film angle, molybdenum line: 14.9884 degrees
shift, molybdenum line: -0.1535 degrees
no test failed
```
